# Slater's formula and the constant Poisson ratio

The quoted lines below derive, correct and apply Slater's formula for the Grüneisen parameter of a Debye solid. The comments under them supply the missing algebra and follow one premise, a Poisson ratio $\nu$ that does not change with volume.

> **Line 1.** $\theta\propto v\,V^{-1/3}$, and $\gamma=-\,d\ln\theta/d\ln V$.

**Which speed is $v$?** Take an isotropic solid of $N$ atoms and fixed mass $M$ in a volume $V$, with one longitudinal branch of speed $v_l$ and two transverse branches of speed $v_t$. A branch of speed $v_i$ has $V\omega^2/(2\pi^2v_i^3)$ modes per unit angular frequency. One common cutoff $\omega_D$ must give $3N$ modes in all:

$$\frac{V\omega_D^3}{6\pi^2}\left(\frac{1}{v_l^3}+\frac{2}{v_t^3}\right)=3N .$$

Define the mean speed by $3/v^3=1/v_l^3+2/v_t^3$. Then $\omega_D=(6\pi^2N/V)^{1/3}v$, and $\theta=\hbar\omega_D/k_B$ has the stated form.

**Which derivatives?** All derivatives are taken along the pressure curve $P(V)$ of the static lattice, with $P>0$ for compression. On this curve

$$K=-V\frac{dP}{dV},\qquad K'=\frac{dK}{dP},\qquad G'=\frac{dG}{dP}.$$

The bulk modulus $K>0$ and the shear modulus $G>0$ describe the stress response to a small extra strain at the current pressure. With this convention the relations $\rho v_l^2=K+\tfrac43G$ and $\rho v_t^2=G$ hold under hydrostatic pressure too, where $\rho=M/V$.

> **Line 2.** $v\propto\sqrt{K/\rho}$.

**This is where the assumption enters.** Write $g=G/K$. The two speeds and the definition of $v$ give

$$v=\sqrt{\frac K\rho}\,f(g),\qquad f(g)=\left[\frac{(1+\tfrac43g)^{-3/2}+2g^{-3/2}}{3}\right]^{-1/3}.$$

The ratio of the moduli is fixed by the Poisson ratio,

$$g=\frac{3(1-2\nu)}{2(1+\nu)} .$$

If $\nu$ does not depend on volume, neither does $f$, and it joins the constants of proportionality. If $\nu$ does depend on volume, line 2 has lost a factor that the next step should have differentiated.

> **Line 3.** $\gamma_S=\tfrac12K'-\tfrac16$.

**Where does the sixth come from?** Since $\rho=M/V$, the speed carries a factor $V^{1/2}$ beside $K^{1/2}$. The density of modes contributes $V^{-1/3}$. With $f$ kept for later use,

$$\ln\theta=\tfrac12\ln K+\left(\tfrac12-\tfrac13\right)\ln V+\ln f+\text{const}.$$

The chain rule gives $d\ln K/d\ln V=(V/K)\,K'\,dP/dV=-K'$. Dropping the derivative of $\ln f$ and changing the overall sign leaves $\gamma_S=\tfrac12K'-\tfrac16$.

> **Line 4.** $\displaystyle\gamma_S=-\frac23-\frac V2\,\frac{d^2P/dV^2}{dP/dV}$.

**Why is this the same statement?** Differentiating $K=-V\,dP/dV$ with respect to $V$ and dividing by $dP/dV$ gives

$$K'=-1-V\,\frac{d^2P/dV^2}{dP/dV}.$$

Half of this, less one sixth, is line 4. The curve $P(V)$ contains no shear modulus, so the assumption about $\nu$ is what lets a compression curve determine how the transverse mode frequencies scale with volume.

> **Line 5.** "Let $\nu$ be independent of volume."

**What does this demand of the shear modulus?** The chain rule used for $K$ gives $d\ln G/d\ln V=-KG'/G$. Hence

$$\frac{d\ln g}{d\ln V}=-D,\qquad D=\frac{KG'}{G}-K' .$$

A constant Poisson ratio means $D=0$, or $G'=gK'$. The assumption therefore prescribes the pressure derivative of $G$ once $g$ and $K'$ are known.

> **Line 6.** Drop the assumption: $\gamma=\gamma_S+\Delta\gamma$.

**The missing term.** From the expression for $\ln\theta$,

$$\Delta\gamma=-\frac{d\ln f}{d\ln V}=D\,\frac{d\ln f}{d\ln g}.$$

To differentiate $f$, introduce the share of the longitudinal branch in the sum of inverse cubes,

$$w_l=\frac{(1+\tfrac43g)^{-3/2}}{(1+\tfrac43g)^{-3/2}+2g^{-3/2}} .$$

The two transverse branches together have the share $1-w_l$. The logarithmic derivative of $g$ with respect to $\ln g$ is 1, and that of $1+\tfrac43g$ is $\tfrac43g/(1+\tfrac43g)$. Therefore

$$\frac{d\ln f}{d\ln g}=\frac12\left[(1-w_l)+w_l\,\frac{\tfrac43g}{1+\tfrac43g}\right]=\frac B2,\qquad B=1-\frac{w_l}{1+\tfrac43g}.$$

The corrected formula is

$$\boxed{\;\gamma=\frac{K'}2-\frac16+\frac B2\left(\frac{KG'}G-K'\right)\;}$$

**Is this the start of a series?** At a given volume, $\gamma$ is a first logarithmic derivative, so it contains the first derivative of $\nu$ and no higher one. Within the isotropic Debye model the boxed expression is therefore complete. The second derivative of $\nu$ enters when $\gamma$ itself is differentiated with respect to volume.

**How much can the bracket vary?** Because $v_l>v_t$, the longitudinal share obeys $w_l<\tfrac13$, and so $\tfrac23<B<1$. The size of $\Delta\gamma$ thus lies between one third and one half of $|D|$. Its sign is the sign of $D$: a shear modulus that stiffens proportionally less than the bulk modulus lowers $\gamma$.

**What if the solid is soft in shear?** Let $g\to0$ at fixed $D$. Then $w_l\to0$ and $B\to1$, and the two terms in $K'$ cancel:

$$\gamma\to\frac{KG'}{2G}-\frac16 .$$

In this limit the transverse modes set $\theta$, and the logarithmic stiffening of $G$ replaces that of $K$.

**The same term in the language of line 5.** Differentiating $g(\nu)$ gives

$$\frac{d\ln g}{d\nu}=-\frac{3}{(1-2\nu)(1+\nu)} .$$

Combined with $d\ln g/d\ln V=-D$, this yields

$$\frac{d\nu}{d\ln V}=\frac{(1-2\nu)(1+\nu)}3\,D,\qquad
\Delta\gamma=\frac{3B}{2(1-2\nu)(1+\nu)}\,\frac{d\nu}{d\ln V}.$$

A Poisson ratio that rises on compression has $d\nu/d\ln V<0$ and makes the correction negative.

> **Line 7.** "For a metal with $K'=4$, the formula gives $\gamma_S=11/6$."

**How large is the correction there?** Consider a model wiring metal, an isotropic polycrystalline line with assumed values $K'=4$, $\nu=0.35$ and $G'=1.2$. The results below belong to this model.

The Poisson ratio gives $g=0.333$, and the longitudinal share is $w_l=0.0525$, so that $B=0.964$. A constant Poisson ratio would require $G'=gK'=1.33$. The assumed $G'$ is smaller, which gives $D=-0.400$. Then

$$\gamma_S=1.83,\qquad \Delta\gamma=−0.193,\qquad \gamma=1.64.$$

The correction lowers Slater's value by 10.5 percent.

**How much does $\nu$ move to cause this?** The model has $d\nu/d\ln V=-0.0540$. To first order, a volume reduction of 1 percent raises $\nu$ by 5.40 × 10⁻⁴. The factor that multiplies $d\nu/d\ln V$ in $\Delta\gamma$ is 3.57, so a slow drift of the Poisson ratio enters $\gamma$ enlarged.

**What if the assumed $G'$ is changed?** Keep $K'$ and $\nu$, and vary the assumed pressure derivative of the shear modulus:

| $G'$ | $d\nu/d\ln V$ | $\Delta\gamma$ | $\gamma$ |
|---:|---:|---:|---:|
| 1.0 | −0.135 | −0.482 | 1.35 |
| 1.2 | −0.0540 | −0.193 | 1.64 |
| 1.4 | 0.0270 | 0.0964 | 1.93 |
| 1.6 | 0.108 | 0.385 | 2.22 |

The correction changes sign at $G'=gK'$, between the second and third rows. All four rows share the same $K'$, so Slater's formula assigns them the same $\gamma_S$.

**How well must $G'$ be known?** In terms of $G'$ the correction reads $\Delta\gamma=B(G'-gK')/(2g)$. To keep $|\Delta\gamma|$ below a fraction $\varepsilon$ of $\gamma_S$, one needs

$$|G'-gK'|<\frac{2g\,\varepsilon\,\gamma_S}{B}.$$

For $\varepsilon$ equal to 5 percent, the right side is 0.0634 in the model. The assumed $G'=1.2$ lies outside this window.

> **Line 8.** "The thermal pressure follows from $\gamma$."

**What does the correction do to a pressure scale?** Count the vibrations and no other thermal excitation, and take temperatures high enough for the classical mode free energy $k_BT\ln(\hbar\omega/k_BT)$. The Debye spectrum has $9N\omega^2/\omega_D^3$ modes per unit angular frequency. Integration up to $\omega_D$ gives

$$F_{\rm vib}=3Nk_BT\left[\ln\frac\theta T-\frac13\right].$$

Its volume derivative at fixed temperature is the thermal pressure,

$$P_{\rm th}=-\left(\frac{\partial F_{\rm vib}}{\partial V}\right)_T=3nk_BT\,\gamma,\qquad n=\frac NV .$$

At fixed volume $\theta$ and $\gamma$ are fixed, and a temperature rise $\Delta T$ adds $3nk_B\gamma\,\Delta T$.

Let the model line have an assumed atomic density of 6 × 10²² cm$^{-3}$ and be heated by 100 K at fixed volume. Slater's $\gamma_S$ gives a pressure rise of 456 MPa. The changing Poisson ratio contributes −47.9 MPa, so the corrected rise is 408 MPa. The relative error in the thermal pressure equals that in $\gamma$, because the pressure rise is proportional to $\gamma$.